Passing Maxwell's Count Everywhere Does Not Make a 3D Network Rigid

An interlayer dielectric gets a low permittivity partly by giving up matter: pores are opened, and some of the bridges of a silica network are replaced by organic groups that end a chain. Each lost bridge removes a mechanical constraint, which may have been needed or redundant. A film must still survive polishing and packaging, so one wants to know from the connections alone whether a network is rigid or has motions that cost no energy.

The simplest model has point joints and bars. A bar fixes the distance between two joints and does nothing else. With n joints there are 3n coordinates, of which six combinations are motions of the whole body, so at least 3n − 6 bars are needed to stop every internal motion to first order. The total alone can mislead, because bars may be crowded into one region and missing in another. The natural repair is to count in every part.

**The belief.** If a network has 3n − 6 bars, and no set of n' ≥ 3 joints carries more than 3n' − 6 bars among its members, then no bar is wasted and the network is rigid, apart from unlucky special positions.

Half of this is right. Let u collect the 3n joint displacements and let R u be the bar extensions to first order. For bar ij the extension is

(r_i − r_j)·(u_i − u_j) / |r_i − r_j|.

Rigid motions of n' joints that are not all on one line form a six-dimensional space and stretch no bar, so the bars among these joints have rank at most 3n' − 6. More bars than that cannot be independent. The count is therefore necessary for 3n − 6 independent bars. The belief turns it round and takes it as sufficient.

What counting really gives follows from linear algebra. Let B be the number of bars, S the number of independent self-stresses (sets of bar tensions that balance at every joint without load), and F the number of internal motions that stretch no bar to first order. The rank of R is B − S, and its null space has dimension 6 + F. Hence

3n − (B − S) = 6 + F, or F = 3n − 6 − B + S.

Counting joints and bars fixes F − S. It gives F only if S is known.

**A network that passes.** Take two hinge joints p and q, and two triangles abc and def. Join every triangle corner to both p and q, and put no bar between p and q. Each half, a triangle with two tips, is called a banana. There are 8 joints and 2 × (3 + 6) = 18 bars, and 3 × 8 − 6 = 18.

Now choose i joints from abc, j from def and k from {p, q}. The bars among them number

N = C(i,2) + C(j,2) + k(i + j),

where C(i,2) = i(i − 1)/2 equals 0, 0, 1, 3 for i = 0, 1, 2, 3. The bound to be met is 3(i + j + k) − 6.

- k = 2: the bound is 3(i + j). Since C(i,2) ≤ i for i ≤ 3, N ≤ (i + j) + 2(i + j), which meets it.
- k = 1: the condition becomes g(i) + g(j) ≤ −3, with g(i) = C(i,2) − 2i = 0, −2, −3, −3. Three or more joints require i + j ≥ 2, and the largest sum is then −3.
- k = 0: the condition becomes h(i) + h(j) ≤ −6, with h(i) = C(i,2) − 3i = 0, −3, −5, −6. With i + j ≥ 3 the largest sum is −6.

The count holds in every part. Enumeration of all 219 subsets of three or more joints agrees: none exceeds the bound, and 21 reach it.

**The motion that remains.** Assume that p and q are distinct, that both triangles are proper, and that neither p nor q lies in the plane of either triangle.

Each banana is rigid by itself. In a proper triangle, the two bars at a corner are not parallel, so their tensions can balance only if both vanish. Its three bars are thus independent and leave 9 − 3 = 6 motions, the rigid ones. Subtract the rigid motion that the triangle performs, so that a, b, c are at rest. The displacement of p must then be perpendicular to a − p, b − p and c − p. These three directions are not coplanar, so the displacement is zero. The same holds for q, and for the other banana.

A displacement of the whole network that stretches no bar is therefore one rigid motion on each banana. Their difference has the form

w(r) = v + ω × r,

and it must vanish at p and q, which belong to both. Subtracting w(p) = 0 from w(q) = 0 gives ω × (q − p) = 0. So ω = αn, with n the unit vector along q − p, and w(p) = 0 then gives v = −αn × p. Thus

w(r) = α n × (r − p).

One number α is free. The null space has dimension 6 + 1 = 7, the rank is 24 − 7 = 17, and F = S = 1. Exact integer arithmetic gives rank 17 for the geometry used below and for a randomly chosen one, so an unlucky position is not to blame.

Nor is the motion an artefact of the first order. Turn d, e, f about the line pq by any angle. The distances within that banana are unchanged, since p and q lie on the axis, and no bar joins def to abc. All 18 lengths survive a finite rotation. In a plane this hinge could not exist, because a rotation that fixes two distinct points is no rotation at all.

**Where the missing constraint went.** Each banana, being rigid, already fixes the distance pq. The network fixes it twice, though no bar pq is there to be counted. Adding that bar gives 19 bars and still rank 17.

The double use shows up as a self-stress. Any five points in space have numbers λ_i, not all zero, with Σλ_i = 0 and Σλ_i r_i = 0. Give each pair in one banana the tension per length λ_iλ_j. The force on joint i is

Σ_j λ_iλ_j (r_j − r_i) = λ_i (Σ_j λ_j r_j − r_i Σ_j λ_j) = 0.

This balance includes a pair pq that has no bar. Neither λ_p nor λ_q vanishes, since otherwise the four remaining points would be coplanar. So divide by λ_pλ_q, which makes the tension per length on pq equal to 1. Do the same in the other banana with the opposite sign. In the sum the two contributions on pq cancel, and a balanced stress remains on real bars alone.

This also shows how to mend the network with the same number of bars. In the geometry below every bar carries part of the self-stress, so the row of bar bc in R is a combination of the other rows. Removing bc leaves the rank at 17 and the hinge as the one internal motion. A new bar ae, whose length the hinge changes at first order, then stops it. The rewired network has 18 bars, passes the count in every subset, and has rank 18. Two networks with equal totals both pass; one is rigid and the other is not.

The assumption on the position of p can be relaxed, with q still outside both triangle planes. If p lies in the plane of abc, p can move normal to that plane without stretching pa, pb or pc to first order. But this changes the distance pq, which the other banana holds, and the rank stays 17. If p lies in the planes of both triangles, both bananas can change pq together to first order, and the rank falls to 16. This added motion does not continue to finite size: a point in the plane of abc is the only point in space with its distances from a, b and c, so exact bar lengths hold p in place. The hinge remains a finite motion in both cases.

**Numbers for a model cluster.** Put p and q at (0, 0, ±0.25) nm and a, b, c at (0.15, 0.15, 0), (0.15, −0.15, 0) and (0.35, 0, 0) nm. Put d, e, f at (−0.15, −0.15, 0), (−0.15, 0.15, 0) and (−0.35, 0, 0) nm. Each bar is a spring of 100 N/m at its rest length, and each joint has mass m = 60 u.

The belief predicts 18 internal vibrations of nonzero frequency. Diagonalization gives 17, from 1.13 to 10.8 THz, and one at zero. The rewired network, with the same masses and spring constants, has no internal zero mode; its lowest frequency is 0.47 THz. That is below the lowest nonzero frequency of the double banana, so being rigid is not the same as being stiff.

Real groups of atoms also repel and attract without bonds. Let weak springs k_c = 2 N/m, at rest length d0 = 0.30 nm, join a to e and b to d. These four joints lie at a distance ρ = d0/√2 from the hinge line, and each pair subtends 90° there. A twist φ opens one angle and closes the other:

d± = 2ρ sin(π/4 ± φ/2) = d0 [cos(φ/2) ± sin(φ/2)].

Write c = cos(φ/2) and s = sin(φ/2). The energy is

U = ½k_c d0² [(c + s − 1)² + (c − s − 1)²]
= k_c d0² [(c − 1)² + s²]
= 2k_c d0² [1 − cos(φ/2)], for |φ| ≤ 90°.

For small φ, 1 − cos(φ/2) ≈ φ²/8, so U ≈ ½κφ² with

κ = k_c d0²/2 = 2 × 0.30²/2 = 0.09 N/m·nm² = 0.56 eV/rad².

For the inertia, let the bananas turn at ±φ̇/2. With Σρ² = 0.425 nm² summed over the six triangle joints, the kinetic energy is ½m(Σρ²/4)φ̇². The triangles lie on opposite sides of the axis and turn in opposite senses, so their momenta add, to mXφ̇ in size, where X = 0.65 nm is the sum of x over abc. The centre of mass moves at Xφ̇/8, and its energy, ½(8m)(Xφ̇/8)² = ½m(X²/8)φ̇², must be removed. The angular momentum vanishes by symmetry. Hence

I = m(Σρ²/4 − X²/8) = 60 u × (0.10625 − 0.05281) nm² = 3.21 u nm²,

ν = (1/2π)√(κ/I) = 0.654 THz.

Full diagonalization with elastic bars gives 0.650 THz (21.7 cm⁻¹). The formula lies higher because it evaluates the energy for an assumed motion with unstretched bars, and such an estimate cannot fall below the true lowest internal frequency.

With the bars taken as unstretched, the classical thermal twist about the hinge is √(k_BT/κ): 12.3° at 300 K and 18.4° at 673 K. Averaging over the full U, with equal weight for equal angles between −90° and 90°, gives 12.3° and 18.5°. Along this rigid path the harmonic formula is good although the angles are not small. Letting the bars stretch adds a few per cent: at 300 K the harmonic value becomes 12.6° measured between the triangle centroids and 12.9° measured between a and e. The classical treatment is fair too, since hν/k_BT is 0.10 at 300 K.

The self-stress has a price of its own. Without the contacts, make bar pa too long by δ = 0.005 nm. The extensions R u that displacements can produce are those orthogonal to the unit self-stress t, so relaxation removes all of the misfit but its component δt_pa along t. With |t_pa| = 0.207, the energy left is

½ × 100 N/m × (0.005 nm)² × 0.207² = 0.33 meV,

and nonlinear relaxation gives the same to two digits. The rewired network relaxes to zero energy within rounding. The stressed double banana still has seven zero modes: it holds a locked-in stress and swings freely at once.

**What this says about films.** The bar lengths, 0.25 to 0.43 nm, lie on both sides of the roughly 0.3 nm between neighbouring silicon atoms joined through oxygen; 60 u is about one SiO₂ unit, and 673 K is a rough cure temperature. The spring constants are round model values. The cluster is not a fragment of a film: p and q have six neighbours, while silicon in such a network has at most four. A real film also breaks the assumption that nothing acts besides the bars. In this model, contacts fifty times softer than the bars move the hinge from zero to 0.65 THz. While they stay much softer than the bars, that frequency grows as √k_c.

There is a further limit. A model of a covalent glass may fix all bond angles as well as bond lengths, which adds a bar between all second neighbours. A single banana can arise in this way, for instance from bonds ab, bc, ca, pa and qb. The double banana cannot, if its eight joints are the only atoms. If p had bonded neighbours in both triangles, those two would be second neighbours and need a bar, which is absent. So its bonds go to one triangle, say abc. But then the bar pd needs a joint of abc bonded to d, and that bond would itself be an absent bar. A bridging atom placed on every bar does reproduce the 18 bars among the eight joints, but it brings further bars of its own, and at a randomly chosen geometry that 26-atom network is rigid. The example refutes the count for general bar networks; it does not by itself refute counts that include all bond angles.

For a model with central forces alone, the safe procedure is to compute the rank of R. Rank 3n − 6 proves that the network is rigid. A lower rank shows a motion that stretches no bar to first order; whether it continues to finite size must be examined separately. The zero modes of the dynamical matrix give the same information if the bars are unstressed, but stress in the bars can change their number. A failed subset count proves that the bars are not independent to first order. A passed one, even with 3n − 6 bars in total, does not prove that the network is rigid. The full values are in the numerical output.

Numbers as computed

```
COUNT AND RANK
joints, bars, 3n-6: 8 18 18
subsets of 3 or more joints tested: 219
largest excess over 3n'-6: 0 ; tight subsets: 21
rank of one banana (9 bars): 9
rank, example and random geometry: 17 17
self-stresses: 1 ; internal motions: 1
rank after adding bar pq (19 bars): 17
rewired (bc moved to ae): excess 0 , rank 18
rank with one flat tetrahedron: 17
rank with one flat tetrahedron in each banana: 16
bond graphs whose square is one banana: 18
bond graphs whose square is the double banana: 0
EXAMPLE: INPUTS
joint p: x, y, z = 0.00, 0.00, 0.25 nm
joint q: x, y, z = 0.00, 0.00, -0.25 nm
joint a: x, y, z = 0.15, 0.15, 0.00 nm
joint b: x, y, z = 0.15, -0.15, 0.00 nm
joint c: x, y, z = 0.35, 0.00, 0.00 nm
joint d: x, y, z = -0.15, -0.15, 0.00 nm
joint e: x, y, z = -0.15, 0.15, 0.00 nm
joint f: x, y, z = -0.35, 0.00, 0.00 nm
bar lengths: 0.250 to 0.430 nm
bar stiffness 100 N/m; contact stiffness 2 N/m
mass per joint 60 u; contact length d0 0.300 nm
EXAMPLE: BARS ONLY
zero modes, double banana and rewired: 7 6
double banana, lowest nonzero frequency: 1.127 THz
double banana, highest frequency: 10.786 THz
rewired, lowest nonzero frequency: 0.470 THz
finite twist reached: 21.02 deg
largest bar length error after twist: 6e-17 nm
distances ae, bd after twist: 0.3497, 0.2402 nm
EXAMPLE: NEGLECTED EFFECTS
sum of rho^2: 0.4250 nm^2; X: 0.650 nm
effective hinge inertia: 3.2063 u nm^2
hinge stiffness: 0.5617 eV/rad^2
hinge frequency, formula: 0.6544 THz
hinge frequency, full diagonalization: 0.6502 THz
the same as wavenumber: 21.69 cm^-1
rms twist at 300 K: harmonic 12.29, quadrature 12.33 deg
rms twist at 673 K: harmonic 18.41, quadrature 18.53 deg
h nu / kT at 300 K: 0.104
misfit of bar pa: 0.005 nm; |t| on pa: 0.2066
smallest |t| on any bar: 0.2066
misfit energy, formula: 0.3332 meV
misfit energy, relaxed network: 0.3325 meV
misfit energy, rewired network: 6e-27 meV
largest bar force from misfit: 0.0344 nN
zero modes of the prestressed double banana: 7
```
